# Peak Position and Ceiling of the Uncorrected MOS Conductance for One Level: a program that tests the result

```python
# Result under test: for one interface-trap level in an MOS capacitor at fixed mean surface potential,
# the uncorrected loss Gm/omega peaks at omega*tau = r = 1 + Cit/(Cox+Cd), with height
# H = Cox^2 Cit / (2 S (S+Cit)), S = Cox+Cd, which saturates at Cox^2/(2 S).
# Cox, Cd, Cit: oxide, depletion and trap capacitance per area; tau: trap response time
# at fixed surface potential; f: trap occupation; w: surface potential divided by kT.
# All internal quantities are in atomic units (e = 1, 4 pi eps0 = 1).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
CM = 0.01 / bohr
NM = 1e-9 / bohr
EV = sc.e / hartree                       # also one volt, since e = 1
SEC = hartree / sc.hbar
UF = 1e-2 * hartree * bohr**2 / sc.e**2   # one microfarad per cm2
OHMCM2 = 1e-4 / bohr**2 * sc.e**2 / sc.hbar

# Rough typical inputs
temperature = 300.0
kT = sc.k * temperature / hartree
t_ox, kappa_ox, kappa_si = 5.0 * NM, 3.9, 11.7
donors = 1e17 / CM**3
depth = 0.30 * EV
capture = 2e-9 * CM**3 / SEC
mass_e, mass_h, gap = 1.08, 0.80, 1.12 * EV
densities = [1e11, 1e12, 1e13]            # per cm2

N_c = 2 * (mass_e * kT / (2 * np.pi))**1.5
N_v = 2 * (mass_h * kT / (2 * np.pi))**1.5
n1 = N_c * np.exp(-depth / kT)            # electron density that half-fills the level
w_half = np.log(n1 / donors)
Cox = kappa_ox / (4 * np.pi * t_ox)
eps_si = kappa_si / (4 * np.pi)


def silicon_charge(w):
    return -np.sign(w) * np.sqrt(2 * eps_si * donors * kT * (np.exp(w) - w - 1))


def depletion_cap(w):
    return eps_si * donors * np.abs(1 - np.exp(w)) / np.abs(silicon_charge(w))


def trap_parameters(density, w):
    ns = donors * np.exp(w)
    f = ns / (ns + n1)
    return density * f * (1 - f) / kT, f / (capture * ns), f


def series_cap(c_first, c_second):
    return c_first * c_second / (c_first + c_second)


def find_peak(function, low, high):
    grid = np.linspace(np.log(low), np.log(high), 241)
    values = np.array([function(np.exp(g)) for g in grid])
    i = int(np.argmax(values))
    assert 0 < i < len(grid) - 1
    res = minimize_scalar(lambda g: -function(np.exp(g)), method="bounded",
                          bounds=(grid[i - 1], grid[i + 1]), options={"xatol": 1e-9})
    return np.exp(res.x), -res.fun


# Depletion charge from direct integration of Poisson's equation, starting in the bulk
debye = np.sqrt(eps_si * kT / donors)


def reach_surface(z, y):
    return y[0] - w_half


reach_surface.terminal = True
poisson = solve_ivp(lambda z, y: [y[1], np.expm1(y[0])], [0, 60], [-1e-5, -1e-5],
                    events=reach_surface, rtol=1e-10, atol=1e-13)
slope = poisson.y_events[0][0][1]
assert abs(eps_si * kT * abs(slope) / debye / silicon_charge(w_half) - 1) < 1e-4


# Nonlinear dynamics: charge balance fixes the potential, the rate equation moves f
def potential_shift(dv, df, density, w0):
    dw = 0.0
    for _ in range(6):
        w = w0 + dw
        excess = (Cox * kT * (dv - dw) + silicon_charge(w)
                  - silicon_charge(w0) - density * df)
        dw += excess / ((Cox + depletion_cap(w)) * kT)
    return dw


def filling_rate(df, dv, density, w0):
    ns = donors * np.exp(w0 + potential_shift(dv, df, density, w0))
    f = 1 / (1 + n1 / (donors * np.exp(w0))) + df
    return capture * (ns * (1 - f) - n1 * f)


def simulated_loss(density, w0, omega):
    amp = 0.01                            # gate drive in units of kT/e
    phase = np.linspace(10 * np.pi, 12 * np.pi, 129)[:-1]
    run = solve_ivp(
        lambda s, y: [filling_rate(amp * y[0], amp * np.cos(s), density, w0)
                      / (omega * amp)],
        [0, 12 * np.pi], [0.0], method="DOP853", t_eval=phase, rtol=1e-8, atol=1e-10)
    assert run.success
    charge = [Cox * (amp * np.cos(s) - potential_shift(amp * np.cos(s), amp * y,
                                                       density, w0)) / amp
              for s, y in zip(phase, run.y[0])]
    return 2 * np.mean(np.array(charge) * np.sin(phase))


worst_sim = 0.0
for per_cm2, w0 in [(1e12, w_half), (1e13, w_half), (1e12, w_half + 1.0)]:
    density = per_cm2 / CM**2
    Cit, tau, f0 = trap_parameters(density, w0)
    S = Cox + depletion_cap(w0)
    r = 1 + Cit / S
    height = Cox**2 * Cit / (2 * S * (S + Cit))
    step = np.log(1.2)
    left, mid, right = [simulated_loss(density, w0, r / tau * np.exp(q * step))
                        for q in (-1, 0, 1)]
    vertex = 0.5 * step * (left - right) / (left - 2 * mid + right)
    worst_sim = max(worst_sim, abs(mid / height - 1))
    assert abs(mid / height - 1) < 1e-3   # finite drive amplitude
    assert abs(vertex) < 5e-3
    decay = solve_ivp(lambda t, y: [tau / r * filling_rate(1e-5 * y[0], 0.0,
                                                         density, w0) / 1e-5],
                      [0, 1], [1.0], method="DOP853", rtol=1e-8, atol=1e-10)
    assert abs(-np.log(decay.y[0, -1]) - 1) < 2e-3


# Random circuits built from elements: resistor and capacitor in series for the trap
def circuit_cap(omega, c_ox, c_d, c_it, tau=1.0):
    branch = 1 / (tau / c_it + 1 / (1j * omega * c_it))
    inner = branch + 1j * omega * c_d
    return 1 / (1 / (1j * omega * c_ox) + 1 / inner) / (1j * omega)


def corrected_loss(omega, cap, c_ox):
    Gm, Cm = -omega * cap.imag, cap.real
    return omega * Gm * c_ox**2 / (Gm**2 + omega**2 * (c_ox - Cm)**2)


rng = np.random.default_rng(4)
for _ in range(12):
    a, d, c = np.exp(rng.uniform(-1.5, 1.5, 3))
    s = a + d
    r = 1 + c / s
    x_peak, top = find_peak(lambda x: -circuit_cap(x, a, d, c).imag, 1e-2, 1e4)
    assert abs(x_peak / r - 1) < 1e-5
    assert abs(top / (a**2 * c / (2 * s * (s + c))) - 1) < 1e-9
    span = circuit_cap(1e-5 * r, a, d, c).real - circuit_cap(1e5 * r, a, d, c).real
    assert abs(top / (span / 2) - 1) < 1e-7
    for ratio in (0.2, 3.0):              # shape of a single relaxation
        part = -circuit_cap(ratio * x_peak, a, d, c).imag / top
        assert abs(part - 2 * ratio / (1 + ratio**2)) < 1e-5
    up = find_peak(lambda x: -circuit_cap(x, a, d, c * 1.001).imag, 1e-2, 1e4)[1]
    down = find_peak(lambda x: -circuit_cap(x, a, d, c / 1.001).imag, 1e-2, 1e4)[1]
    assert abs(np.log(up / down) / (2 * np.log(1.001)) * r - 1) < 1e-4
    big = 1e5 * s
    top_big = find_peak(lambda x: -circuit_cap(x, a, d, big).imag, 1e3, 1e7)[1]
    assert abs(top_big / (a**2 / (2 * s)) - 1) < 2e-5
    x_true, top_true = find_peak(
        lambda x: corrected_loss(x, circuit_cap(x, a, d, c), a), 1e-2, 1e2)
    assert abs(x_true - 1) < 1e-5 and abs(top_true / (c / 2) - 1) < 1e-8
    B = a * 1.01 / 0.01
    top_off = find_peak(
        lambda x: corrected_loss(x, circuit_cap(x, a, d, c), 1.01 * a), 1e-2, 1e2)[1]
    assert abs(top_off / (B**2 * c / (2 * (B + d) * (B + d + c))) - 1) < 1e-7

# Worked example
Cd = float(depletion_cap(w_half))
S = Cox + Cd
ceiling = Cox**2 / (2 * S)
tau = trap_parameters(1.0, w_half)[1]
print(f"temperature = {temperature:.0f} K, kT = {kT/EV:.5f} eV")
print(f"oxide thickness = {t_ox/NM:.1f} nm, permittivities oxide {kappa_ox}, Si {kappa_si}")
print(f"donor density = {donors*CM**3:.1e} cm^-3")
print(f"level below conduction band = {depth/EV:.2f} eV")
print(f"capture coefficient = {capture*SEC/CM**3:.1e} cm^3/s")
print(f"conduction-band density of states = {N_c*CM**3:.3e} cm^-3 (mass {mass_e})")
print(f"surface electron density at half filling = {n1*CM**3:.3e} cm^-3")
print(f"surface potential = {w_half*kT/EV:.4f} V")
print(f"Cox = {Cox/UF:.4f} uF/cm2")
print(f"Cd = {Cd/UF:.4f} uF/cm2")
print(f"S = Cox+Cd = {S/UF:.4f} uF/cm2")
print(f"high-frequency capacitance = {Cox*Cd/S/UF:.4f} uF/cm2")
print(f"tau = {tau/SEC*1e6:.4f} us, 1/(2 pi tau) = {SEC/(2*np.pi*tau)/1e3:.1f} kHz")
print(f"ceiling of Gm/omega = {ceiling/UF:.4f} uF/cm2")
print(f"largest trap density readable from raw peak at half filling = {8*kT*ceiling*CM**2:.3e} cm^-2")
print(f"trap density at which Cit = S at half filling: {4*kT*S*CM**2:.3e} cm^-2")
print(f"largest height error, time simulation vs formula = {worst_sim:.1e}")
for per_cm2 in densities:
    Cit = trap_parameters(per_cm2 / CM**2, w_half)[0]
    om, top = find_peak(lambda o: -circuit_cap(o, Cox, Cd, Cit, tau).imag,
                        0.01 / tau, 1000 / tau)
    off = find_peak(lambda o: corrected_loss(o, circuit_cap(o, Cox, Cd, Cit, tau),
                                             1.01 * Cox), 0.01 / tau, 100 / tau)[1]
    low_cap = series_cap(Cox, Cd + Cit)
    print(f"Nt = {per_cm2:.0e} cm^-2: Cit = {Cit/UF:.4f} uF/cm2, peak omega tau = {om*tau:.4f}")
    print(f"  peak frequency = {om*SEC/(2*np.pi)/1e3:.1f} kHz, height = {top/UF:.4f} uF/cm2")
    print(f"  height/ceiling = {top/ceiling:.4f}, low-freq. capacitance = {low_cap/UF:.4f} uF/cm2")
    print(f"  Nt inferred from raw peak = {8*kT*top*CM**2:.3e} cm^-2")
    print(f"  corrected peak = {Cit/2/UF:.4f} uF/cm2; change if Cox is 1% high = {100*(2*off/Cit-1):.2f} %")

# Effects left out of the model, sized for the same device
level_width, potential_width = 0.08 * EV, 0.03 * EV
wafer, mobility = 0.05 * CM, 800 * CM**2 / (EV * SEC)
R_wafer = wafer / (donors * mobility)
nodes = np.linspace(-4, 4, 161)
weights = np.exp(-nodes**2 / 2)
weights /= weights.sum()


def loss_level_spread(omega, density, width):
    f = 1 / (1 + np.exp(nodes * width / kT))
    response = density * f * (1 - f) / kT / (1 + 1j * omega * f / (capture * n1))
    return -series_cap(Cox, Cd + np.sum(weights * response)).imag


def loss_patches(omega, density, width):
    w = w_half + nodes * width / kT
    cit, t, _ = trap_parameters(density, w)
    return -np.sum(weights * series_cap(Cox, depletion_cap(w)
                                        + cit / (1 + 1j * omega * t))).imag


def loss_resistance(omega, density, resistance):
    cit = trap_parameters(density, w_half)[0]
    Y = 1j * omega * circuit_cap(omega, Cox, Cd, cit, tau)
    return (Y / (1 + Y * resistance)).real / omega


print(f"rms level width = {level_width/EV:.2f} eV, rms potential fluctuation = {potential_width/EV:.2f} V")
print(f"wafer resistance = {R_wafer/OHMCM2:.5f} ohm cm2 (0.5 mm, 800 cm2/Vs)")
for per_cm2 in densities[1:]:
    density = per_cm2 / CM**2
    Cit = trap_parameters(density, w_half)[0]
    r = 1 + Cit / S
    ideal = Cox**2 * Cit / (2 * S * (S + Cit))
    for name, function, size in [("level width", loss_level_spread, level_width),
                                 ("potential fluctuation", loss_patches, potential_width),
                                 ("wafer resistance", loss_resistance, R_wafer)]:
        om0, top0 = find_peak(lambda o: function(o, density, 1e-6 * size),
                              0.03 / tau, 10 * r / tau)
        assert abs(om0 * tau / r - 1) < 1e-4 and abs(top0 / ideal - 1) < 1e-4
        om, top = find_peak(lambda o: function(o, density, size),
                            0.03 / tau, 10 * r / tau)
        print(f"Nt = {per_cm2:.0e} cm^-2, {name}: omega tau = {om*tau:.3f}, height = {top/UF:.4f} uF/cm2")

holes = N_c * N_v * np.exp(-gap / kT) / n1
print(f"hole/electron capture rate (equal coefficients) = {holes/n1:.1e}")
print(f"degeneracy correction in the bulk = {100*donors/N_c/2**1.5:.3f} %")
gate_charge = 0.5 * densities[-1] / CM**2 - silicon_charge(w_half)
field = 4 * np.pi * gate_charge / kappa_ox
print(f"oxide field at Nt = {densities[-1]:.0e} cm^-2 (acceptor level) = {field*CM/EV/1e6:.2f} MV/cm")
barrier, mass_ox, attempts = 3.1 * EV + depth, 0.5, 1e13 / SEC
assert barrier > field * t_ox > 0
exponent = (4 * np.sqrt(2 * mass_ox) / (3 * field)
            * (barrier**1.5 - (barrier - field * t_ox)**1.5))
print(f"trap tunnelling: barrier {barrier/EV:.2f} eV, mass {mass_ox}, attempts {attempts*SEC:.0e} 1/s")
print(f"tunnelling rate out of the trap times tau = {attempts*np.exp(-exponent)*tau:.1e}")
print("all good")
```

Output:

```
temperature = 300 K, kT = 0.02585 eV
oxide thickness = 5.0 nm, permittivities oxide 3.9, Si 11.7
donor density = 1.0e+17 cm^-3
level below conduction band = 0.30 eV
capture coefficient = 2.0e-09 cm^3/s
conduction-band density of states = 2.816e+19 cm^-3 (mass 1.08)
surface electron density at half filling = 2.570e+14 cm^-3
surface potential = -0.1542 V
Cox = 0.6906 uF/cm2
Cd = 0.2536 uF/cm2
S = Cox+Cd = 0.9442 uF/cm2
high-frequency capacitance = 0.1855 uF/cm2
tau = 0.9728 us, 1/(2 pi tau) = 163.6 kHz
ceiling of Gm/omega = 0.2526 uF/cm2
largest trap density readable from raw peak at half filling = 3.260e+11 cm^-2
trap density at which Cit = S at half filling: 6.094e+11 cm^-2
largest height error, time simulation vs formula = 2.3e-06
Nt = 1e+11 cm^-2: Cit = 0.1549 uF/cm2, peak omega tau = 1.1641
  peak frequency = 190.5 kHz, height = 0.0356 uF/cm2
  height/ceiling = 0.1410, low-freq. capacitance = 0.2567 uF/cm2
  Nt inferred from raw peak = 4.596e+10 cm^-2
  corrected peak = 0.0775 uF/cm2; change if Cox is 1% high = -0.94 %
Nt = 1e+12 cm^-2: Cit = 1.5494 uF/cm2, peak omega tau = 2.6409
  peak frequency = 432.1 kHz, height = 0.1569 uF/cm2
  height/ceiling = 0.6213, low-freq. capacitance = 0.4993 uF/cm2
  Nt inferred from raw peak = 2.026e+11 cm^-2
  corrected peak = 0.7747 uF/cm2; change if Cox is 1% high = -2.87 %
Nt = 1e+13 cm^-2: Cit = 15.4937 uF/cm2, peak omega tau = 17.4092
  peak frequency = 2848.3 kHz, height = 0.2381 uF/cm2
  height/ceiling = 0.9426, low-freq. capacitance = 0.6616 uF/cm2
  Nt inferred from raw peak = 3.073e+11 cm^-2
  corrected peak = 7.7469 uF/cm2; change if Cox is 1% high = -18.71 %
rms level width = 0.08 eV, rms potential fluctuation = 0.03 V
wafer resistance = 0.00390 ohm cm2 (0.5 mm, 800 cm2/Vs)
Nt = 1e+12 cm^-2, level width: omega tau = 2.043, height = 0.0865 uF/cm2
Nt = 1e+12 cm^-2, potential fluctuation: omega tau = 2.561, height = 0.1250 uF/cm2
Nt = 1e+12 cm^-2, wafer resistance: omega tau = 2.638, height = 0.1579 uF/cm2
Nt = 1e+13 cm^-2, level width: omega tau = 15.016, height = 0.1833 uF/cm2
Nt = 1e+13 cm^-2, potential fluctuation: omega tau = 16.455, height = 0.2056 uF/cm2
Nt = 1e+13 cm^-2, wafer resistance: omega tau = 16.989, height = 0.2462 uF/cm2
hole/electron capture rate (equal coefficients) = 1.2e-09
degeneracy correction in the bulk = 0.126 %
oxide field at Nt = 1e+13 cm^-2 (acceptor level) = 2.13 MV/cm
trap tunnelling: barrier 3.40 eV, mass 0.5, attempts 1e+13 1/s
tunnelling rate out of the trap times tau = 2.4e-20
all good
```
